**Completeness weights for nearest-neighbour k-point shells**

The program finds the nearest mesh vectors **b** from the real-space cell and solves Σ w b_i b_j = δ_ij. It asserts that w|**b**|² equals 1/2, 3/8 and 1/4 for simple cubic, bcc and fcc meshes, where w is the weight, and that separate weights for each ±**b** pair lead to the same unique solution. On a smooth test function, it asserts that the errors of the gradient, squared gradient and Laplacian fall by a factor close to four when |**b**| is halved. For a model Ni 3d orbital in NiO, it integrates overlaps of periodic Bloch functions and compares them with closed forms. The output shows a spread error of about −0.7 % for the t2g orbital at N = 8 mesh divisions, and an origin-dependent spread when the fcc weight is used on the bcc mesh. It also shows that for the antiferromagnetic cell the nearest shell alone does not satisfy the condition, while the two nearest shells together do, with weights 5/32 and 1/32 times (aN/π)², where a is the cubic lattice constant. The orbital is a model, and an assumed 5 % oxygen tail would change its spread by about 45 %.

## Verification by program

```python
# Result under test: on a uniform cubic k mesh the nearest-neighbour vectors b
# satisfy sum_b w b_i b_j = delta_ij with w = 3/(Z |b|^2), that is
# 1/2, 3/8, 1/4 over |b|^2 for simple cubic, bcc and fcc MESHES (Z = 6, 8, 12).
# Symbols: a = cubic lattice constant (nm), N = mesh divisions per reciprocal
# primitive vector, h = 2 pi/(a N), s = Gaussian length of a model d orbital (nm),
# M = overlap of cell-periodic functions at k and k+b, spread = <r^2> - <r>^2.
import itertools
import numpy as np

PAIRS = [(0, 0), (1, 1), (2, 2), (0, 1), (0, 2), (1, 2)]
TARGET = np.array([1.0, 1.0, 1.0, 0.0, 0.0, 0.0])


def neighbour_shells(cell, divisions, count):
    """Shells of mesh vectors found by distance; rows of cell are real-space vectors."""
    step = 2 * np.pi * np.linalg.inv(cell).T / divisions
    integers = np.array([n for n in itertools.product(range(-3, 4), repeat=3) if any(n)])
    vectors = integers @ step
    lengths = np.linalg.norm(vectors, axis=1)
    shells = []
    remaining = np.ones(len(vectors), dtype=bool)
    for _ in range(count):
        shortest = lengths[remaining].min()
        chosen = remaining & (lengths < shortest * (1 + 1e-6))
        shells.append(vectors[chosen])
        remaining &= ~chosen
    return shells


def second_moments(vectors):
    return np.array([np.sum(vectors[:, i] * vectors[:, j]) for i, j in PAIRS])


def solve_shell_weights(shells):
    """Least-squares weights, one per shell, and largest unsatisfied component."""
    scale = np.sum(shells[0][0] ** 2)
    matrix = np.column_stack([second_moments(v) for v in shells]) / scale
    solution = np.linalg.lstsq(matrix, TARGET, rcond=None)[0]
    return solution / scale, np.max(np.abs(matrix @ solution - TARGET))


def solve_pair_weights(vectors):
    """Independent weight for each +/-b pair: returns w|b|^2 and matrix rank."""
    half = [v for v in vectors if v[np.flatnonzero(np.abs(v) > 1e-9)[0]] > 0]
    unit = np.array(half) / np.linalg.norm(half[0])
    matrix = np.array([2 * unit[:, i] * unit[:, j] for i, j in PAIRS])
    solution, _, rank, _ = np.linalg.lstsq(matrix, TARGET, rcond=None)
    return solution, rank


SC = np.eye(3)
FCC = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], dtype=float)
BCC = 0.5 * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]], dtype=float)
# mesh name: (crystal name, real-space cell, Z, expected w|b|^2, expected |b|/h)
CASES = {"sc": ("sc", SC, 6, 1 / 2, 1.0),
         "bcc": ("fcc", FCC, 8, 3 / 8, np.sqrt(3)),
         "fcc": ("bcc", BCC, 12, 1 / 4, np.sqrt(2))}

# A smooth function without symmetry tests the derivative formulas.
u_dir = np.array([0.7, -0.4, 0.5])
v_dir = np.array([0.3, 0.8, -0.6])
k_test = np.array([0.2, 0.5, -0.1])


def smooth(k):
    return np.exp(np.sin(k @ u_dir + 0.3)) + np.cos(k @ v_dir)


p = k_test @ u_dir + 0.3
q = k_test @ v_dir
true_gradient = np.exp(np.sin(p)) * np.cos(p) * u_dir - np.sin(q) * v_dir
true_laplacian = (np.exp(np.sin(p)) * (np.cos(p) ** 2 - np.sin(p)) * (u_dir @ u_dir)
                  - np.cos(q) * (v_dir @ v_dir))


def derivative_errors(cell, divisions):
    b = neighbour_shells(cell, divisions, 1)[0]
    w = solve_shell_weights([b])[0][0]
    change = smooth(k_test + b) - smooth(k_test)
    return np.array([np.linalg.norm(w * change @ b - true_gradient),
                     abs(w * np.sum(change ** 2) - true_gradient @ true_gradient),
                     abs(2 * w * np.sum(change) - true_laplacian)])


print("Nearest-shell solutions (dimensionless)")
for mesh, (crystal, cell, z_expected, coefficient, length_ratio) in CASES.items():
    b = neighbour_shells(cell, 10, 1)[0]
    b_length = np.linalg.norm(b[0])
    weight, residual = solve_shell_weights([b])
    pair_weights, rank = solve_pair_weights(b)
    assert len(b) == z_expected and residual < 1e-12
    assert abs(weight[0] * b_length ** 2 - coefficient) < 1e-12
    assert abs(b_length / (2 * np.pi / 10) - length_ratio) < 1e-12
    assert rank == len(b) // 2
    assert np.allclose(pair_weights, coefficient, atol=1e-12)
    ratios = derivative_errors(cell, 200) / derivative_errors(cell, 400)
    assert np.all(np.abs(ratios - 4) < 0.1), ratios
    print(f"{mesh} mesh ({crystal} crystal): Z = {len(b)}, |b|/h = "
          f"{b_length / (2 * np.pi / 10):.4f}, w|b|^2 = {weight[0] * b_length ** 2:.4f}")
    print(f"  pair unknowns = {len(b) // 2}, rank = {rank}; error ratio on halving b: "
          f"grad {ratios[0]:.3f}, grad^2 {ratios[1]:.3f}, Laplacian {ratios[2]:.3f}")

# Model Ni 3d orbital in rocksalt NiO; rough round parameters.
a = 0.42
s = 0.025
N = 8
centre = np.array([0.02, 0.01, 0.03])
true_spread = 7 * s ** 2
SHAPES = {"t2g": lambda r: r[:, 0] * r[:, 1],
          "eg": lambda r: 0.5 * (r[:, 0] ** 2 - r[:, 1] ** 2)}


def orbital(r, kind):
    return SHAPES[kind](r) * np.exp(-np.sum(r ** 2, axis=1) / (4 * s ** 2))


def closed_overlap(b, kind):
    """Fourier transform of the orbital density about its own centre."""
    if kind == "t2g":
        first, second = b[:, 0], b[:, 1]
    else:
        first = (b[:, 0] + b[:, 1]) / np.sqrt(2)
        second = (b[:, 0] - b[:, 1]) / np.sqrt(2)
    return ((1 - first ** 2 * s ** 2) * (1 - second ** 2 * s ** 2)
            * np.exp(-np.sum(b ** 2, axis=1) * s ** 2 / 2))


def centre_and_spread(overlaps, b, w):
    phase = np.angle(overlaps)
    position = -w * phase @ b
    spread = np.sum(w * (1 - np.abs(overlaps) ** 2 + phase ** 2)) - position @ position
    return position, spread


axis = np.arange(32) * a / 32
grid = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
translations = np.array(list(itertools.product(range(-4, 5), repeat=3))) @ (a * FCC)
near = np.all((translations > -0.76 * a) & (translations < 1.76 * a), axis=1)
translations = translations[near]


def periodic_functions(k_points, kind):
    """Normalized cell-periodic Bloch functions, built from all nearby images."""
    u = np.zeros((len(k_points), len(grid)), dtype=complex)
    for shift in translations:
        r = grid - shift
        u += np.exp(-1j * (k_points @ r.T)) * orbital(r - centre, kind)
    return u / np.linalg.norm(u, axis=1)[:, None]


b = neighbour_shells(a * FCC, N, 1)[0]
b_length = np.linalg.norm(b[0])
w = solve_shell_weights([b])[0][0]
h = 2 * np.pi / (a * N)
assert np.max(np.abs(b @ centre)) < np.pi
print("NiO model: inputs and bcc mesh")
print(f"a = {a:.3f} nm, s = {s:.3f} nm, N = {N}")
print(f"h = {h:.4f} 1/nm, |b| = {b_length:.4f} 1/nm, w = {w:.5f} nm^2")
print(f"orbital centre = ({centre[0]:.3f}, {centre[1]:.3f}, {centre[2]:.3f}) nm")
print(f"true spread 7 s^2 = {true_spread:.6f} nm^2")

local_axis = np.linspace(-0.25, 0.25, 51)
local = np.array(np.meshgrid(local_axis, local_axis, local_axis,
                             indexing="ij")).reshape(3, -1).T
k_start = np.array([1.0, 2.0, -0.7])
wrong_weight = solve_pair_weights(neighbour_shells(BCC, 10, 1)[0])[0][0] / b_length ** 2
factor = wrong_weight / w
for kind in SHAPES:
    density = orbital(local, kind) ** 2
    direct = np.sum(density * np.sum(local ** 2, axis=1)) / np.sum(density)
    assert abs(direct / true_spread - 1) < 1e-8
    u = periodic_functions(np.vstack([k_start, k_start + b]), kind)
    overlaps = np.array([np.vdot(u[0], other) for other in u[1:]])
    predicted = closed_overlap(b, kind) * np.exp(-1j * b @ centre)
    assert np.all(closed_overlap(b, kind) > 0)
    assert np.max(np.abs(overlaps - predicted)) < 2e-5
    position, spread = centre_and_spread(overlaps, b, w)
    closed_spread = np.sum(w * (1 - closed_overlap(b, kind) ** 2))
    assert np.max(np.abs(position - centre)) < 1e-5
    assert abs(spread / closed_spread - 1) < 1e-3
    print(f"{kind} from Bloch functions: mean |M| = {np.mean(np.abs(overlaps)):.6f}, "
          f"spread = {spread:.6f} nm^2")
    if kind == "t2g":
        wrong_position, wrong_spread = centre_and_spread(overlaps, b, wrong_weight)
        expected = factor * spread + factor * (1 - factor) * (centre @ centre)
        assert abs(wrong_spread - expected) < 1e-6
        wrong_at_origin = centre_and_spread(closed_overlap(b, kind), b, wrong_weight)[1]
        assert abs(wrong_spread - wrong_at_origin) > 1e-4
        print(f"  wrong fcc weight: factor = {factor:.4f}, centre x = "
              f"{wrong_position[0]:.5f} nm, spread = {wrong_spread:.6f} nm^2")
        print(f"  wrong weight, orbital at origin: spread = {wrong_at_origin:.6f} nm^2")

print("Mesh convergence of the spread (closed overlaps)")
for divisions in (4, 8, 16):
    b_n = neighbour_shells(a * FCC, divisions, 1)[0]
    w_n = solve_shell_weights([b_n])[0][0]
    x = (2 * np.pi * s / (a * divisions)) ** 2
    values = {}
    for kind, slope in (("t2g", 45 / 14), ("eg", 41 / 14)):
        values[kind] = np.sum(w_n * (1 - closed_overlap(b_n, kind) ** 2))
        if divisions == 16:
            assert abs((1 - values[kind] / true_spread) / (slope * x) - 1) < 0.01
    print(f"N = {divisions}: x = {x:.6f}; t2g {values['t2g']:.6f} nm^2 "
          f"({100 * (values['t2g'] / true_spread - 1):.3f} %), eg {values['eg']:.6f} nm^2 "
          f"({100 * (values['eg'] / true_spread - 1):.3f} %)")

print("Effects outside the cubic compact-orbital model")
line = np.linspace(-0.4, 0.6, 4001)
shifted = line - a / 2
numerator = np.sum(line * shifted * np.exp(-(line ** 2 + shifted ** 2) / (4 * s ** 2)))
image_overlap = (numerator / np.sum(line ** 2 * np.exp(-line ** 2 / (2 * s ** 2)))) ** 2
assert image_overlap < 1e-5
print(f"t2g overlap with image at (a/2, a/2, 0) = {image_overlap:.2e}")
tail = 0.05
tail_change = tail * (a ** 2 / 4 - true_spread)
print(f"oxygen tail weight {100 * tail:.0f} %: spread change = {tail_change:.6f} nm^2 "
      f"({100 * tail_change / true_spread:.1f} % of true spread)")

angle = np.deg2rad(0.1)
strain = np.eye(3) - angle / 2 * (np.ones((3, 3)) - np.eye(3))
b_strained = b @ np.linalg.inv(strain)
strain_residual = np.max(np.abs(w * second_moments(b_strained) - TARGET))
assert abs(strain_residual / angle - 1) < 0.01
split = neighbour_shells(a * FCC @ strain, N, 2)
split_weights, split_residual = solve_shell_weights(split)
assert sorted(len(v) for v in split) == [2, 6] and split_residual < 1e-10
print(f"rhombohedral angle change {np.rad2deg(angle):.2f} deg: "
      f"completeness error with cubic weight = {strain_residual:.2e}")
for vectors, value in zip(split, split_weights):
    print(f"  split shell Z = {len(vectors)}: weight / cubic weight = {value / w:.5f}")

# Antiferromagnetic order of alternating (111) planes doubles the primitive cell.
magnetic_cell = a / 2 * (np.eye(3) + np.ones((3, 3)))
assert abs(np.linalg.det(magnetic_cell) / np.linalg.det(a * FCC) - 2) < 1e-12
magnetic_shells = neighbour_shells(magnetic_cell, N, 2)
first_residual = solve_shell_weights(magnetic_shells[:1])[1]
magnetic_weights, magnetic_residual = solve_shell_weights(magnetic_shells)
unit_weight = (a * N / np.pi) ** 2
assert [len(v) for v in magnetic_shells] == [2, 6]
assert first_residual > 0.1 and magnetic_residual < 1e-12
assert np.allclose(magnetic_weights / unit_weight, [5 / 32, 1 / 32], rtol=0, atol=1e-12)
print(f"magnetic cell, nearest shell alone: largest residual = {first_residual:.3f}")
for vectors, value in zip(magnetic_shells, magnetic_weights):
    print(f"  magnetic shell Z = {len(vectors)}: |b| = {np.linalg.norm(vectors[0]):.4f} "
          f"1/nm, w = {value:.5f} nm^2, w/(aN/pi)^2 = {value / unit_weight:.5f}")
magnetic_spread = sum(value * np.sum(1 - closed_overlap(vectors, "t2g") ** 2)
                      for vectors, value in zip(magnetic_shells, magnetic_weights))
assert abs(magnetic_spread / true_spread - 1) < 0.02
print(f"t2g spread on two-shell magnetic mesh = {magnetic_spread:.6f} nm^2 "
      f"({100 * (magnetic_spread / true_spread - 1):.3f} %)")
print("every check passed")
```

Printed output:

```
Nearest-shell solutions (dimensionless)
sc mesh (sc crystal): Z = 6, |b|/h = 1.0000, w|b|^2 = 0.5000
  pair unknowns = 3, rank = 3; error ratio on halving b: grad 4.000, grad^2 4.001, Laplacian 4.000
bcc mesh (fcc crystal): Z = 8, |b|/h = 1.7321, w|b|^2 = 0.3750
  pair unknowns = 4, rank = 4; error ratio on halving b: grad 4.002, grad^2 4.008, Laplacian 3.999
fcc mesh (bcc crystal): Z = 12, |b|/h = 1.4142, w|b|^2 = 0.2500
  pair unknowns = 6, rank = 6; error ratio on halving b: grad 4.001, grad^2 4.004, Laplacian 4.000
NiO model: inputs and bcc mesh
a = 0.420 nm, s = 0.025 nm, N = 8
h = 1.8700 1/nm, |b| = 3.2389 1/nm, w = 0.03575 nm^2
orbital centre = (0.020, 0.010, 0.030) nm
true spread 7 s^2 = 0.004375 nm^2
t2g from Bloch functions: mean |M| = 0.992376, spread = 0.004344 nm^2
  wrong fcc weight: factor = 0.6667, centre x = 0.01333 nm, spread = 0.003207 nm^2
  wrong weight, orbital at origin: spread = 0.002896 nm^2
eg from Bloch functions: mean |M| = 0.992371, spread = 0.004347 nm^2
Mesh convergence of the spread (closed overlaps)
N = 4: x = 0.008742; t2g 0.004254 nm^2 (-2.762 %), eg 0.004265 nm^2 (-2.523 %)
N = 8: x = 0.002186; t2g 0.004344 nm^2 (-0.699 %), eg 0.004347 nm^2 (-0.638 %)
N = 16: x = 0.000546; t2g 0.004367 nm^2 (-0.175 %), eg 0.004368 nm^2 (-0.160 %)
Effects outside the cubic compact-orbital model
t2g overlap with image at (a/2, a/2, 0) = 6.04e-06
oxygen tail weight 5 %: spread change = 0.001986 nm^2 (45.4 % of true spread)
rhombohedral angle change 0.10 deg: completeness error with cubic weight = 1.75e-03
  split shell Z = 6: weight / cubic weight = 1.00175
  split shell Z = 2: weight / cubic weight = 0.99477
magnetic cell, nearest shell alone: largest residual = 0.500
  magnetic shell Z = 2: |b| = 1.6195 1/nm, w = 0.17873 nm^2, w/(aN/pi)^2 = 0.15625
  magnetic shell Z = 6: |b| = 3.1010 1/nm, w = 0.03575 nm^2, w/(aN/pi)^2 = 0.03125
t2g spread on two-shell magnetic mesh = 0.004353 nm^2 (-0.496 %)
every check passed
```
